# Wannier interpolation of electron-phonon matrix elements and the polar dipole term: verification in Python

```python
# Result under test (Hartree atomic units). Electron-phonon elements in the Wannier gauge obey
#   gW(k,q) = U+(k+q) g U(k) = sum exp(ik.Re+iq.Rp) <w_m0|dV/dtau_(kappa,alpha,Rp)|w_nRe>,
#   gW -> (4 pi i/Omega) (q.Z_kappa)_alpha/(q.eps.q) * identity as q -> 0 (polar insulator),
# and Fourier interpolation works once gL = (4 pi i/Omega) sum_{p=q+G} (p.Z)/(p.eps.p)
#   * exp(-p.eps.p/4 lam^2) exp(ip.(r_wannier - tau)) is subtracted and restored.
# Z[kappa,beta,alpha] = Omega dP_beta/dtau_alpha (Born charge), eps = clamped-ion tensor.
# Model: tight-binding Hartree insulator, anion A (1 orbital, filled band), cation C
# (2 orbitals), hoppings T0 exp(-BETA(d-D0)), Gaussian site charges, kernel 4 pi exp(-SIG^2 p^2)/p^2.
# g: self-consistent finite-q response. Z: Berry phase. eps: q=0 field response.
import numpy as np
from scipy import constants as sc
from numpy.linalg import eigh, norm, solve, svd, inv, det

MEV = 1e3*sc.physical_constants['Hartree energy in eV'][0]
ANG = 1e10*sc.physical_constants['Bohr radius'][0]
AMU = sc.m_u/sc.m_e
PI = np.pi
rng = np.random.default_rng(1)
def grid(n):
    f = np.arange(n)
    return np.stack(np.meshgrid(f, f, f, indexing='ij'), -1).reshape(-1, 3)
def box(m): return grid(2*m+1)-m
def index(n, N): return (n % N) @ np.array([N*N, N, 1])
def dag(x): return np.conj(np.swapaxes(x, -1, -2))

ATOM = np.array([0, 1, 1]); ZION = np.array([1.0, 1.0]); ONSITE = np.array([-0.125, 0.075, 0.150])
T0 = np.array([[-0.005, -0.020, -0.012], [-0.020, -0.010, -0.005], [-0.012, -0.005, 0.008]])
BETA, SIG, A0 = 0.6, 1.5, 6.0
RB = box(1); same = ATOM[:, None] == ATOM[None, :]
dref = norm(RB[:, None, None, :]+0.5*(ATOM[None, :]-ATOM[:, None])[None, :, :, None], axis=-1)
MASK = np.where(same[None], abs(dref-1) < 0.1, dref < 0.9)
D0 = np.where(same, A0, A0*np.sqrt(3)/2)
PROJ = np.array([np.diag((ATOM == s)*1.0) for s in range(2)])
def hopping(d): return MASK*T0*np.exp(-BETA*(norm(d, axis=-1)-D0))

class Crystal:
    def __init__(s, a, frac, nk):
        s.a = np.array(a, float); s.b = 2*PI*inv(s.a).T; s.vol = abs(det(s.a))
        s.tau = np.array([np.zeros(3), np.array(frac) @ s.a]); s.R = RB @ s.a; s.G = box(4) @ s.b
        s.k = grid(nk)/nk @ s.b; s.d = s.bonds(s.tau); s.T = hopping(s.d)
        r = np.maximum(norm(s.d, axis=-1), 1e-9)
        s.dT = -BETA*(s.T/r)[..., None]*s.d
        s.E, s.C = eigh(s.H(s.k)); s.Q = s.charges(s.C)
        s.W0, Wg0, _ = s.coulomb(np.zeros(3), s.tau)
        s.field = -Wg0 @ s.Q
    def bonds(s, tau): return s.R[:, None, None]+tau[ATOM][None, None, :]-tau[ATOM][None, :, None]
    def bloch(s, k, X): return (np.exp(1j*k @ s.R.T) @ X.reshape(27, -1)).reshape((len(k),)+X.shape[1:])
    def H(s, k, T=None, shift=np.zeros(2)):
        return s.bloch(k, s.T if T is None else T)+np.diag(ONSITE+shift[ATOM])
    def charges(s, C):
        n = 2*np.mean(abs(C[:, :, 0])**2, 0)
        return ZION-np.array([n[0], n[1]+n[2]])
    def coulomb(s, q, tau):
        p = q+s.G; p2 = (p*p).sum(1); p = p[p2 > 1e-14]; p2 = p2[p2 > 1e-14]
        e = np.exp(1j*p @ tau.T)
        ph = (4*PI*np.exp(-SIG**2*p2)/p2/s.vol)[:, None, None]*e[:, :, None]*e.conj()[:, None, :]
        return ph.sum(0), np.einsum('ga,gst->ast', 1j*p, ph), np.einsum('ga,gb,gst->satb', p, p, ph)
    def hop_pert(s, k, q):
        Tk = np.moveaxis(s.bloch(k, s.dT), -1, 0); Tq = np.moveaxis(s.bloch(k+q, s.dT), -1, 0)
        return np.concatenate([Tq*(ATOM == c)[None, :]-(ATOM == c)[:, None]*Tk for c in range(2)])
    def interband(s, h, Eq, Cq):
        h = np.concatenate([h, np.broadcast_to(PROJ[:, None], (2,)+h.shape[1:])])
        cv = np.einsum('kim,aki->akm', Cq[:, :, 1:].conj(), np.einsum('akij,kj->aki', h, s.C[:, :, 0]))
        vc = np.einsum('akj,kjn->akn', np.einsum('ki,akij->akj', Cq[:, :, 0].conj(), h), s.C[:, :, 1:])
        F = np.concatenate([1/(s.E[:, :1]-Eq[:, 1:]), -1/(s.E[:, 1:]-Eq[:, :1])], 1)
        return np.concatenate([cv, vc], 2), F
    def suscept(s, M, F):
        return 2/len(s.k)*(M.conj()*F).reshape(len(M), -1) @ M.reshape(len(M), -1).T
    def response(s, q):
        # screened site potentials V[site, pert] and the Coulomb+response part of the force constants
        X = s.suscept(*s.interband(s.hop_pert(s.k, q), *eigh(s.H(s.k+q))))
        W, Wg, Wgg = s.coulomb(q, s.tau)
        w = np.einsum('c,asc->sca', s.Q, Wg)+np.einsum('sc,as->sca', np.eye(2), s.field)
        w = w.reshape(2, 6); chi = X[6:, 6:]
        V = solve(np.eye(2)-W @ chi, w+W @ X[6:, :6]); dn = X[6:, :6]+chi @ V
        ion = (Wgg*s.Q[:, None, None, None]*s.Q[None, None, :, None]).reshape(6, 6)
        return V, ion+X[:6, :6]+X[:6, 6:] @ V+dag(w) @ dn
    def pert(s, k, q, V): return s.hop_pert(k, q)+np.einsum('ia,ij->aij', V[ATOM], np.eye(3))[:, None]
    def wannier(s, k):
        E, C = eigh(s.H(k)); Cc = C[:, :, 1:]*np.exp(2j*PI*rng.random((len(k), 1, 2)))
        u, _, vh = svd(dag(Cc[:, 1:, :]))
        return E[:, 1:], Cc, u @ vh
    def g_direct(s, k, q):
        V, D = s.response(q); _, Cc, U = s.wannier(np.array([k, k+q]))
        gH = dag(Cc[1]) @ s.pert(k[None], q, V)[:, 0] @ Cc[0]
        return dag(U[1]) @ gH @ U[0], gH, D
    def coarse(s, N):
        n = grid(N); k = n/N @ s.b; E, Cc, U = s.wannier(k); gH, gW = [], []
        for m, q in zip(n, k):
            j = index(n+m, N)
            g = dag(Cc[j]) @ s.pert(k, q, s.response(q)[0]) @ Cc
            gH.append(g[3]); gW.append(np.moveaxis(dag(U[j]) @ g @ U, 0, 1))
        return np.array(gH), np.array(gW), dag(U) @ (E[:, :, None]*U), Cc @ U
    def epsilon(s):
        vel = np.moveaxis(s.bloch(s.k, 1j*s.d*s.T[..., None]), -1, 0)
        M, F = s.interband(vel, s.E, s.C)
        M[:3] *= 1j*F*np.array([1, 1, -1, -1])
        X = s.suscept(M, F); V = solve(np.eye(2)-s.W0 @ X[3:, 3:], s.W0 @ X[3:, :3])
        return (np.eye(3)-4*PI*(X[:3, :3]+X[:3, 3:] @ V)/s.vol).real
    def berry(s, tau):
        T = hopping(s.bonds(tau)); W = s.coulomb(np.zeros(3), tau)[0].real
        shift = lambda x: -W @ np.array([x, -x])+s.W0.real @ s.Q
        res = lambda x: s.charges(eigh(s.H(s.k, T, shift(x)))[1])[0]-x
        x = s.Q[0]; f = res(x); slope = (res(x+1e-3)-f)/1e-3
        for _ in range(20):
            if abs(f) < 1e-12: break
            x -= f/slope; f = res(x)
        assert abs(f) < 1e-12
        t = np.arange(10)/10; out = []
        fr = np.stack(np.meshgrid(t, t, np.arange(48)/48, indexing='ij'), -1).reshape(-1, 3)
        for j in range(3):
            k = np.roll(fr, j+1, axis=1) @ s.b
            c = eigh(s.H(k, T, shift(x)))[1][:, :, 0].reshape(100, 48, 3); row = []
            for st in (1, 2):
                cs = c[:, ::st]; ph = np.exp(-1j*st/48*tau[ATOM] @ s.b[j])
                row.append((cs.conj()*ph*np.roll(cs, -1, 1)).sum(2).prod(1))
            out.append(row)
        return np.array(out)
    def born(s, h=0.005):
        Z = np.zeros((2, 3, 3))
        for c in range(2):
            for al in range(3):
                u = np.zeros((2, 3)); u[c, al] = h
                ph = -np.angle(s.berry(s.tau+u)*s.berry(s.tau-u).conj()).mean(2)
                dr = (4*ph[:, 0]-ph[:, 1])/3/(2*PI) @ s.a      # Richardson in string spacing
                Z[c, :, al] = ZION[c]*np.eye(3)[al]-2*dr/(2*h)
        return Z
    def connection(s, k, h=1e-4):
        def u(x):
            _, Cc, U = s.wannier(x[None]); return np.exp(-1j*s.tau[ATOM] @ x)[:, None]*(Cc @ U)[0]
        return np.array([1j*dag(u(k)) @ (u(k+h*e)-u(k-h*e))/(2*h) for e in np.eye(3)])

def dipole(m, qs, Gs, Z, eps, lam, rc):
    p = qs[:, None]+Gs[None]; pep = ((p @ eps)*p).sum(-1); ok = pep > 1e-14
    w = np.where(ok, np.exp(-pep/(4*lam**2))/np.where(ok, pep, 1), 0)
    return np.concatenate([4j*PI/m.vol*np.einsum('qg,qgb->qb', w*np.exp(1j*(p @ (rc-m.tau[c]))), p) @ Z[c]
                           for c in range(2)], 1)
def to_real(g, nq, nk):
    x = np.fft.fftn(g.reshape((nq,)*3+(nk,)*3+(-1,)), axes=range(6))/(nq*nk)**3
    return x.reshape((nq**3, nk**3)+g.shape[2:])
def ws_phase(N, a, shift, k):
    R = (grid(N)[:, None]+N*box(1)[None]) @ a; d = norm(R+shift, axis=-1)
    w = (d < d.min(1, keepdims=True)+1e-6)*1.0
    return (w*np.exp(1j*R @ k)).sum(1)/w.sum(1)
def longwave(m, Z, eps, k, q=1e-3):
    g0, _, Dg = m.g_direct(k, np.zeros(3)); A = m.connection(k); out = []
    for qh in ([1, 0, 0], [1/3, 2/3, 2/3], [0.6, 0, -0.8]):
        qh = np.array(qh, float); gp, _, Dp = m.g_direct(k, q*qh); gm, _, Dm = m.g_direct(k, -q*qh)
        qZ = np.einsum('b,cba->ca', qh, Z).ravel(); lead = 4j*PI/m.vol*qZ/(qh @ eps @ qh)
        odd = q*(gp-gm)/2; Dna = ((Dp+Dm)/2-Dg).real
        rel = np.tensordot(qh, A, 1)[None]-np.repeat(m.tau @ qh, 3)[:, None, None]*np.eye(2)
        bt = 1j*lead[:, None, None]*rel; left = (gp+gm)/2-g0-bt
        e1 = abs(odd-lead[:, None, None]*np.eye(2)).max()/abs(lead).max()
        ref = 4*PI/m.vol*np.outer(qZ, qZ)/(qh @ eps @ qh); e2 = abs(Dna-ref).max()/abs(ref).max()
        assert e1 < 2e-3 and e2 < 3e-3
        assert abs(odd[:3]+odd[3:]).max() < 2e-3*abs(lead).max()
        out.append(dict(e1=e1, e2=e2, odd=odd, Dna=Dna, left=left, bt=bt, lead=lead))
    return out
row = lambda x, f='%8.4f': ' '.join(f % v for v in np.ravel(x))
print('onsite A,C1,C2 [Ha]:', row(ONSITE), '| beta %.2f 1/bohr, sigma %.2f bohr' % (BETA, SIG))
print('T0 AA,AC1,AC2,C1C1,C1C2,C2C2 [Ha]:', row(T0[np.triu_indices(3)], '%.3f'), '| core charges', row(ZION, '%.0f'))
kfr = np.array([0.10, 0.05, 0.20]); print('test k (reduced):', row(kfr, '%.2f'))

# triclinic crystal
AL = [[6.0, 0, 0], [0.5, 6.4, 0], [0.3, -0.4, 5.8]]; FL = [0.46, 0.53, 0.55]
low = Crystal(AL, FL, 10); Zl = low.born(); el = low.epsilon()
assert low.E[:, 1].min()-low.E[:, 0].max() > 0.05 and abs(Zl[0]+Zl[1]).max() < 1e-3
print('triclinic cell rows [bohr]:', row(AL, '%.1f'), '| C at', row(FL, '%.2f'), '| Omega %.2f bohr^3' % low.vol)
for i in range(3): print('  Z_C row', row(Zl[1, i]), '| eps row', row(el[i]))
print('  static Q_C %.4f e, max|Z_A+Z_C| %.1e e' % (low.Q[1], abs(Zl[0]+Zl[1]).max()))
ll = longwave(low, Zl, el, kfr @ low.b)
print('  rel. error of 1/q law %.1e, of D_NA %.1e' % (max(x['e1'] for x in ll), max(x['e2'] for x in ll)))
print('  q*g(C,x) along x: direct %.5f, formula %.5f (imag, Ha/bohr^2)' % (ll[0]['odd'][3, 0, 0].imag, ll[0]['lead'][3].imag))
rem = max(abs(x['left']).max() for x in ll); assert rem > 5e-4
print('  O(q^0) remainder beyond Berry term: %.2e Ha/bohr' % rem)
NB = 24; f = np.fft.fftfreq(NB)[grid(NB)]
big = dipole(low, f @ low.b, box(2) @ low.b, Zl, el, 0.4, low.tau[1])[:, 3:]
big = np.fft.fftn(big.reshape(NB, NB, NB, 3), axes=(0, 1, 2))/NB**3
for n in ([2, 0, 0], [3, 0, 0], [1, 2, -1]):
    r = -np.array(n) @ low.a; x = solve(el, r)
    V = -(x @ Zl[1])/np.sqrt(det(el))/(r @ x)**1.5; F = big[tuple(n)]
    assert norm(F-V) < 0.02*norm(V)
    print('  Rp', n, '|R| %.2f bohr: |FT gL| %.4e, dipole law %.4e Ha/bohr' % (norm(r), norm(F), norm(V)))

# frozen displacement of one cation along y in a 4^3 supercell, self-consistent in real space
l4 = Crystal(AL, FL, 4); cells = grid(4); nb = index(cells[:, None]+RB[None], 4)
p = box(15) @ l4.b/4; p2 = (p*p).sum(1); kp = (p2 > 1e-12) & (p2 < 3.2**2); p, p2 = p[kp], p2[kp]
def vmat(u):
    e = np.exp(1j*((cells @ l4.a)[:, None]+l4.tau[None]+u).reshape(-1, 3) @ p.T)
    return ((e*(4*PI*np.exp(-SIG**2*p2)/p2)) @ dag(e)).real/(64*l4.vol)
Q0 = np.tile(l4.Q, 64); Vref = vmat(np.zeros((64, 2, 3))) @ Q0
def supercell(h):
    u = np.zeros((64, 2, 3)); u[0, 1, 1] = h
    T = hopping(l4.d[None]+u[nb][:, :, ATOM][:, :, None]-u[:, ATOM][:, None, :, None])
    Hh = np.zeros((64, 3, 64, 3))
    for r in range(27): Hh[np.arange(64), :, nb[:, r], :] += T[:, r]
    Hh = Hh.reshape(192, 192); v = vmat(u); Q = Q0.copy()
    for _ in range(300):
        H = Hh+np.diag((ONSITE+(Vref-v @ Q).reshape(64, 2)[:, ATOM]).ravel())
        n = 2*(eigh(H)[1][:, :64]**2).sum(1).reshape(64, 3)
        dQ = (ZION-np.stack([n[:, 0], n[:, 1]+n[:, 2]], 1)).ravel()-Q
        if abs(dQ).max() < 1e-12: return H
        Q += 0.6*dQ
    raise AssertionError('supercell not converged')
dH = (supercell(1e-3)-supercell(-1e-3))/2e-3
_, gW4, _, CW4 = l4.coarse(4); ph = np.exp(1j*(cells @ l4.a) @ l4.k.T)
Wf = np.einsum('rk,kin,sk->risn', ph, CW4, ph.conj(), optimize=True).reshape(192, 128)/64
Gm = (dag(Wf) @ dH @ Wf).reshape(64, 2, 64, 2).transpose(0, 2, 1, 3)
gR4 = to_real(gW4, 4, 4)[:, :, 4][index(-cells, 4)[:, None], index(cells[None]-cells[:, None], 4)]
err = abs(Gm-gR4).max()/abs(Gm).max(); assert err < 1e-5
print('  g(Re,Rp) supercell vs double FT: max|g| %.5f Ha/bohr, rel. diff %.1e' % (abs(Gm).max(), err))

# cubic worked example
cub = Crystal(A0*np.eye(3), [0.5]*3, 10); Z = cub.born(); eps = cub.epsilon(); Zs, ei = Z[1, 0, 0], eps[0, 0]
gap = cub.E[:, 1].min()-cub.E[:, 0].max()
assert gap > 0.05 and abs(Zs-cub.Q[1]) > 0.05 and ei > 1.2 and abs(Z[0]+Z[1]).max() < 1e-3
print('cubic a %.1f bohr, Omega %.1f bohr^3, gap on 10^3 grid %.4f Ha' % (A0, cub.vol, gap))
print('  static Q_C %.4f e, Z_C %.4f e, Z_A %.4f e, eps_inf %.4f' % (cub.Q[1], Zs, Z[0, 0, 0], ei))
k = kfr @ cub.b; lc = longwave(cub, Z, eps, k)
print('  rel. error of 1/q law %.1e, of D_NA %.1e' % (max(x['e1'] for x in lc), max(x['e2'] for x in lc)))
print('  4 pi Z/(Omega eps) %.5f Ha/bohr^2' % (4*PI*Zs/cub.vol/ei))
rc_ = max(abs(x['left']).max() for x in lc); off = max(abs(x['bt'][:, 0, 1]).max() for x in lc)
eo = max(abs(x['left'][:, 0, 1]).max() for x in lc); assert rc_ < 2e-4 and eo < 0.05*off
print('  O(q^0) remainder %.1e; off-diagonal Berry term %.3e, error %.1e Ha/bohr' % (rc_, off, eo))
M = np.array([30.0, 20.0])*AMU; mu = M.prod()/M.sum(); wTO = 30/MEV; m6 = np.repeat(M, 3)
K = mu*wTO**2*np.kron([[1, -1], [-1, 1]], np.eye(3))+(lc[1]['Dna']+lc[1]['Dna'].T)/2
w2, ev = eigh(K/np.sqrt(np.outer(m6, m6))); wLO = np.sqrt(w2[5])
qg = [abs((ev[:, j]/np.sqrt(2*m6*np.sqrt(w2[j]))) @ lc[1]['odd'][:, 0, 0]) for j in (3, 4, 5)]
e0 = ei+4*PI*Zs**2/(cub.vol*mu*wTO**2); CF = np.sqrt(2*PI*wTO*np.sqrt(e0/ei)*(1/ei-1/e0)/cub.vol)
assert abs(w2[5]/wTO**2/(e0/ei)-1) < 3e-3 and abs(qg[2]/CF-1) < 3e-3 and max(qg[:2]) < 2e-3*CF
print('  M_A %.0f u, M_C %.0f u, mu %.1f u, w_TO %.1f meV, eps_0 %.4f' % (M[0]/AMU, M[1]/AMU, mu/AMU, wTO*MEV, e0))
print('  w_LO: response %.3f meV, LST %.3f meV' % (wLO*MEV, wTO*np.sqrt(e0/ei)*MEV))
print('  q|g_LO|: response %.2f, Froehlich %.2f meV/bohr (= %.1f meV/Angstrom)' % (qg[2]*MEV, CF*MEV, CF*MEV/ANG))
print('  q|g_TO| max %.1e meV/bohr' % (max(qg[:2])*MEV))

c8 = Crystal(A0*np.eye(3), [0.5]*3, 8); gH6, gW6, HW6, _ = c8.coarse(6); tC = c8.tau[1]
fold = abs((grid(6)+2) % 6-2).max(1) >= 2
gR = to_real(gW6, 6, 6); wt = lambda x: (abs(x[:, fold])**2).sum()/(abs(x)**2).sum()
wW, wB = wt(gR[:, :, 3]), wt(to_real(gH6, 6, 6)); assert wW < 1e-2 and wB > 0.5
print('weight at Re >= 2 cells: Wannier gauge %.1e, random Bloch gauge %.2f' % (wW, wB))
def long_real(nq, lam, rc):
    L = dipole(c8, grid(nq)/nq @ c8.b, c8.G, Z, eps, lam, rc).reshape(nq, nq, nq, 6)
    return np.fft.fftn(L, axes=(0, 1, 2)).reshape(-1, 6)/nq**3
LR = long_real(6, 0.5, tC); sub0 = gR[:, 0]-LR[:, :, None, None]*np.eye(2)
ratio = norm(sub0[fold])/norm(gR[fold, 0]); assert ratio < 0.3
for n in (1, 2):
    print('g11(Re=0,Rp=%d a x; C,x): raw %.5f, subtracted %.5f, Z/(eps R^2) %.5f Ha/bohr'
          % (n, gR[36*n, 0, 3, 0, 0].real, sub0[36*n, 3, 0, 0].real, Zs/ei/(n*A0)**2))
print('norm ratio subtracted/raw over Rp >= 2 cells: %.3f' % ratio)
pe = ws_phase(6, c8.a, 0, k); gk = {6: np.tensordot(gR, pe, (1, 0))}
for nq in (2, 3):
    st = 6//nq; sel = gW6.reshape((6, 6, 6)+gW6.shape[1:])[::st, ::st, ::st].reshape((-1,)+gW6.shape[1:])
    gk[nq] = np.tensordot(to_real(sel, nq, 6), pe, (1, 0))
svals = [0.01, 0.03, 0.08, 0.25]; qdir = np.array([1, 0.5, 0.25]); qs = [s*qdir @ c8.b for s in svals]
exact = [c8.g_direct(k, q) for q in qs]
def interpolate(nq, lam, rc):
    # by linearity the k-independent gL is interpolated separately and subtracted
    L = long_real(nq, lam, rc); raw, sub = [], []
    for q in qs:
        pp = np.repeat(np.stack([ws_phase(nq, c8.a, t-tC, q) for t in c8.tau], 1), 3, 1)
        raw.append(np.einsum('ra,ramn->amn', pp, gk[nq]))
        fix = dipole(c8, q[None], c8.G, Z, eps, lam, rc)[0]-(pp*L).sum(0)
        sub.append(raw[-1]+fix[:, None, None]*np.eye(2))
    return raw, sub
errs = lambda g: np.array([norm(x-e[0])/norm(e[0]) for x, e in zip(g, exact)])
print('q = s*(1,0.5,0.25) reduced, s =', row(svals, '%.2f'), '; k grid 6^3, lambda 0.5 1/bohr')
E = {}
for nq in (2, 3, 6):
    raw, sub = interpolate(nq, 0.5, tC); E[nq] = errs(sub); assert errs(raw)[0] > 0.8
    print('  q grid %d^3 rel. error raw' % nq, row(errs(raw), '%.3f'), '| subtracted', row(E[nq], '%.4f'))
assert E[6].max() < 0.05 and E[6].max() < E[2].max()
nop = errs(interpolate(6, 0.5, np.zeros(3))[1]); assert nop.max() > 2*E[6].max()
print('  6^3 without centre phase:', row(nop, '%.4f'))
for lam in (0.35, 0.7):
    e = errs(interpolate(6, lam, tC)[1]); assert e.max() < 0.05
    print('  6^3 lambda %.2f 1/bohr:' % lam, row(e, '%.4f'))
HR = np.fft.fftn(HW6.reshape(6, 6, 6, 4), axes=(0, 1, 2)).reshape(-1, 4)/216
bands = lambda x: eigh((ws_phase(6, c8.a, 0, x) @ HR).reshape(2, 2))
eb = abs(bands(k)[0]-c8.wannier(k[None])[0][0]).max(); assert eb < 2e-3
print('band interpolation error at k: %.1e Ha' % eb)
pat = np.concatenate([-qdir/M[0], qdir/M[1]])/norm(qdir)*np.sqrt(mu/(2*wLO))
print('|g_LO| lowest conduction band [meV]: |q| (1/bohr), direct, raw, subtracted, Froehlich')
for q, ex, r, s in zip(qs, exact, raw, sub):
    rot = lambda g: abs(pat @ (dag(bands(k+q)[1]) @ g @ bands(k)[1])[:, 0, 0])*MEV
    d = abs(pat @ ex[1][:, 0, 0])*MEV; assert abs(rot(s)/d-1) < 0.05
    print('  %.4f %10.1f %10.1f %10.1f %10.1f' % (norm(q), d, rot(r), rot(s), CF*MEV/norm(q)))
print('all tests passed')
```

It prints:

```
onsite A,C1,C2 [Ha]:  -0.1250   0.0750   0.1500 | beta 0.60 1/bohr, sigma 1.50 bohr
T0 AA,AC1,AC2,C1C1,C1C2,C2C2 [Ha]: -0.005 -0.020 -0.012 -0.010 -0.005 0.008 | core charges 1 1
test k (reduced): 0.10 0.05 0.20
triclinic cell rows [bohr]: 6.0 0.0 0.0 0.5 6.4 0.0 0.3 -0.4 5.8 | C at 0.46 0.53 0.55 | Omega 222.72 bohr^3
  Z_C row   1.1451  -0.0435  -0.0309 | eps row   1.5370  -0.0729  -0.0499
  Z_C row  -0.0437   1.1976   0.0442 | eps row  -0.0729   1.6454   0.0741
  Z_C row  -0.0309   0.0439   1.1345 | eps row  -0.0499   0.0741   1.5113
  static Q_C 0.8807 e, max|Z_A+Z_C| 7.1e-15 e
  rel. error of 1/q law 9.6e-06, of D_NA 1.8e-05
  q*g(C,x) along x: direct 0.04203, formula 0.04203 (imag, Ha/bohr^2)
  O(q^0) remainder beyond Berry term: 2.93e-03 Ha/bohr
  Rp [2, 0, 0] |R| 12.00 bohr: |FT gL| 5.0231e-03, dipole law 5.0359e-03 Ha/bohr
  Rp [3, 0, 0] |R| 18.00 bohr: |FT gL| 2.2185e-03, dipole law 2.2382e-03 Ha/bohr
  Rp [1, 2, -1] |R| 15.90 bohr: |FT gL| 2.8171e-03, dipole law 2.8329e-03 Ha/bohr
  g(Re,Rp) supercell vs double FT: max|g| 0.01732 Ha/bohr, rel. diff 2.8e-08
cubic a 6.0 bohr, Omega 216.0 bohr^3, gap on 10^3 grid 0.1491 Ha
  static Q_C 0.8818 e, Z_C 1.1700 e, Z_A -1.1700 e, eps_inf 1.6013
  rel. error of 1/q law 1.2e-05, of D_NA 2.3e-05
  4 pi Z/(Omega eps) 0.04251 Ha/bohr^2
  O(q^0) remainder 1.3e-06; off-diagonal Berry term 1.060e-04, error 7.6e-08 Ha/bohr
  M_A 30 u, M_C 20 u, mu 12.0 u, w_TO 30.0 meV, eps_0 4.5967
  w_LO: response 50.829 meV, LST 50.828 meV
  q|g_LO|: response 127.96, Froehlich 127.96 meV/bohr (= 241.8 meV/Angstrom)
  q|g_TO| max 8.3e-06 meV/bohr
weight at Re >= 2 cells: Wannier gauge 1.4e-04, random Bloch gauge 0.87
g11(Re=0,Rp=1 a x; C,x): raw 0.01934, subtracted -0.00032, Z/(eps R^2) 0.02030 Ha/bohr
g11(Re=0,Rp=2 a x; C,x): raw 0.00380, subtracted -0.00021, Z/(eps R^2) 0.00507 Ha/bohr
norm ratio subtracted/raw over Rp >= 2 cells: 0.018
q = s*(1,0.5,0.25) reduced, s = 0.01 0.03 0.08 0.25 ; k grid 6^3, lambda 0.5 1/bohr
  q grid 2^3 rel. error raw 0.999 0.995 0.968 0.730 | subtracted 0.0003 0.0010 0.0071 0.0623
  q grid 3^3 rel. error raw 0.998 0.985 0.898 0.291 | subtracted 0.0004 0.0006 0.0032 0.0137
  q grid 6^3 rel. error raw 0.993 0.934 0.598 0.141 | subtracted 0.0004 0.0005 0.0019 0.0019
  6^3 without centre phase: 0.0546 0.1557 0.2867 0.1128
  6^3 lambda 0.35 1/bohr: 0.0004 0.0005 0.0019 0.0019
  6^3 lambda 0.70 1/bohr: 0.0004 0.0005 0.0019 0.0019
band interpolation error at k: 4.3e-05 Ha
|g_LO| lowest conduction band [meV]: |q| (1/bohr), direct, raw, subtracted, Froehlich
  0.0120    10656.3       79.4    10660.2    10665.5
  0.0360     3537.6      232.1     3539.4     3555.2
  0.0960     1288.9      517.1     1290.9     1333.2
  0.2999      290.0      310.4      290.0      426.6
all tests passed
```
